# Thermal Frequency Offset of an Injection-Locked Spin-Torque Oscillator

## The noise-free oscillator

Let \(\phi\) be the phase lead of an oscillator over the injected signal that drives it, up to a constant, so that \(\phi\) grows when the oscillator runs faster than the signal. In the simplest case it obeys

\[
\dot\phi=\Delta-K\sin\phi ,\qquad K>0, \tag{1}
\]

where \(\Delta\) is the free angular frequency minus the injected one. For \(|\Delta|\le K\) the right side has a zero. The phase stops there and the oscillator has exactly the injected frequency. For \(\Delta>K\) the phase advances for ever, and one turn takes the time \(T=\int_0^{2\pi}d\phi/(\Delta-K\sin\phi)\). With \(t=\tan(\phi/2)\), \(\sin\phi=2t/(1+t^2)\) and \(d\phi=2\,dt/(1+t^2)\),

\[
T=\frac2\Delta\int_{-\infty}^{\infty}\frac{dt}{(t-K/\Delta)^2+1-K^2/\Delta^2}
=\frac{2\pi}{\sqrt{\Delta^2-K^2}} . \tag{2}
\]

The mean frequency offset \(\Omega=2\pi/T\) is therefore \(\sqrt{\Delta^2-K^2}\) outside the locking range and zero inside.

Equation (1) also describes an overdamped particle in a tilted washboard potential. Inside the locking range the particle rests in a well. Thermal noise lets it hop to neighbouring wells, more often downhill than uphill, so a mean drift survives. That drift is the frequency offset to be found.

## From the spin-torque oscillator to one phase

Describe the precession by a complex amplitude \(c\) with power \(p=|c|^2=(1-\cos\theta)/2\), where \(\theta\) is the precession angle. Near the limit cycle \(p=p_0\), let frequency and net damping be linear in \(p\):

\[
\dot c=-i[\omega_0+N(p-p_0)]c-G(p-p_0)c+Fe^{-i\omega_e t}+f(t). \tag{3}
\]

Here \(F>0\) is the injected drive and \(f\) is isotropic white noise, \(\langle f(t)f^*(t')\rangle=2D_f\delta(t-t')\), \(\langle ff\rangle=0\). Its real and imaginary parts are independent, each of strength \(D_f\). Products with noise are read in the Itô sense.

Write \(c=re^{-i(\omega_et+\psi)}\) and \(\Delta=\omega_0-\omega_e\). Because \(\langle ff\rangle=0\), the second-order Itô term in \(d\ln c\) vanishes, and \(d\ln c/dt=\dot c/c\). With \(\tilde f=fe^{i(\omega_et+\psi)}\), which has the same statistics as \(f\), the real and imaginary parts are

\[
\frac{d\ln r}{dt}=-G(p-p_0)+\frac Fr\cos\psi+\frac{\mathrm{Re}\tilde f}{r}, \tag{4}
\]
\[
\dot\psi=\Delta+N(p-p_0)-\frac Fr\sin\psi-\frac{\mathrm{Im}\tilde f}{r}. \tag{5}
\]

Let \(\nu=N/G\). Solving (4) for \(G(p-p_0)\) and inserting \(N(p-p_0)=\nu G(p-p_0)\) in (5) gives, without approximation,

\[
\frac{d}{dt}(\psi+\nu\ln r)=\Delta-\frac Fr(\sin\psi-\nu\cos\psi)+\frac{\nu\,\mathrm{Re}\tilde f-\mathrm{Im}\tilde f}{r}. \tag{6}
\]

In a stationary state \(\ln r\) has no mean drift, so the left side has the same mean as \(\dot\psi\). For \(F=0\) this mean is \(\Delta\), so noise does not shift the mean rate of phase advance of the free model (3), provided the amplitude practically never comes near zero, where \(\ln r\) and the phase are singular.

Now let the power stay close to \(p_0\). Linearizing (4) with \(\delta p=p-p_0\) and \(\Gamma_p=Gp_0\),

\[
\dot{\delta p}=-2\Gamma_p\,\delta p+2\sqrt{p_0}\,(F\cos\psi+\mathrm{Re}\tilde f). \tag{7}
\]

The drive changes \(\ln r\simeq\ln\sqrt{p_0}+\delta p/2p_0\) by at most \(F/(2\Gamma_p\sqrt{p_0})\). The noise gives \(\langle\delta p^2\rangle=p_0D_f/\Gamma_p\). We may then replace \(r\) by \(\sqrt{p_0}\) on the right of (6), and \(\psi\) by \(\psi+\nu\ln(r/\sqrt{p_0})\). Since \(\sin\psi-\nu\cos\psi=\sqrt{1+\nu^2}\,\sin(\psi-\arctan\nu)\), the shifted phase \(\phi=\psi+\nu\ln(r/\sqrt{p_0})-\arctan\nu\) obeys

\[
\dot\phi=\Delta-K\sin\phi+\sqrt{2D}\,\xi(t),\qquad \langle\xi(t)\xi(t')\rangle=\delta(t-t'), \tag{8}
\]
\[
K=\frac{F}{\sqrt{p_0}}\sqrt{1+\nu^2},\qquad D=(1+\nu^2)\frac{D_f}{2p_0}. \tag{9}
\]

The phase replacement costs at most about \(K/2\Gamma_p\) from the drive and an rms amount below \(\sqrt{D/2\Gamma_p}\) from noise. Hence \(K,D\ll2\Gamma_p\) is required. We also need \(|\Delta|\ll2\Gamma_p\): far from locking the phase modulation is only of order \(K/|\Delta|\), and the neglected one must be small beside it. Inside the locking range these conditions do not control the relative error. The offset there falls exponentially with a barrier divided by \(D\), so a barrier error of relative order \(K/2\Gamma_p\) matters unless \(K^2/(2\Gamma_pD)\ll1\) as well. For the example below, at \(\Delta/2\pi=+2\) and \(-2\) MHz, the magnitude of the offset of (3) differs from the one-phase value by \(-9\%\) and \(+5\%\), and by \(-23\%\) and \(+22\%\) when the noise is four times weaker.

Shear, the dependence of frequency on power, strengthens both locking and noise. At fixed \(F\), \(D_f\) and \(p_0\), however, \(K/D=2F\sqrt{p_0}/(D_f\sqrt{1+\nu^2})\) falls as \(|\nu|\) grows. The locking range widens while the protection against noise at its centre weakens. At a fixed detuning the two effects compete: with \(F\), \(D_f\) and \(p_0\) of the example below, the offset at 4 MHz is 2.70, 0.62 and 1.25 MHz for \(\nu=0\), \(-2\) and \(-5\).

Without injection, \(\phi-\Delta t\) diffuses with variance \(2Dt\). The correlation function of \(c\) then decays as \(e^{-D|t|}\), giving a Lorentzian line of full width \(2D\) in angular frequency, or \(D/\pi\) in hertz. This is the one-phase result and describes the centre of the line. For the example below, model (3) itself has a width of 3.38 MHz instead of 3.35 MHz, a peak displaced by 0.04 MHz, and wings that become asymmetric, departing from the Lorentzian by nearly 10% at a distance \(10D\) from the centre.

**Noise strength.** At zero current, let the positive damping be \(\Gamma_+\) and the energy \(E(p)\). The density in the \(c\) plane must be \(P\propto e^{-E/k_BT}\). The radial flux \(-\Gamma_+rP-(D_f/2)\partial_rP\) vanishes, and \(\partial_rP=-(2r/k_BT)(dE/dp)P\), so

\[
D_f=\Gamma_+\frac{k_BT}{dE/dp},\qquad \frac{dE}{dp}=\frac{2M_sV\omega_0}{\gamma}. \tag{10}
\]

The second relation holds because \(M_sV(1-\cos\theta)/\gamma=2M_sVp/\gamma\) is the action conjugate to the precession angle, and frequency is the derivative of energy with respect to action. We evaluate (10) at \(p_0\) and assume that the current adds no noise of its own. The radial flux fixes only the radial part of the noise. Since \(r=\sin(\theta/2)\), an isotropic thermal field acting on a circularly precessing moment gives an azimuthal noise strength larger by \(1/(1-p)^2\), so the isotropy assumed in (3) holds only for \(p\ll1\).

## The stationary current

The density \(P(\phi)\) on the circle has the probability current

\[
J=(\Delta-K\sin\phi)P-DP' , \tag{11}
\]

which is constant in the stationary state. Averaging (8) and using the periodicity of \(P\),

\[
\Omega\equiv\langle\dot\phi\rangle=\int_0^{2\pi}(\Delta-K\sin\phi)P\,d\phi
=\int_0^{2\pi}(J+DP')\,d\phi=2\pi J . \tag{12}
\]

Thus \(\Omega/2\pi\) is the net number of phase slips per unit time. Reversing \(\phi\) and \(\Delta\) together leaves the problem unchanged, so \(\Omega\) is odd in \(\Delta\). We take \(\Delta>0\).

With \(U=-\Delta\phi-K\cos\phi\), equation (11) becomes \(J=-De^{-U/D}(e^{U/D}P)'\). Multiply by \(-e^{U/D}/D\) and integrate from \(\phi\) to \(\phi+2\pi\). Since \(P\) is periodic and \(U(\phi+2\pi)=U(\phi)-2\pi\Delta\),

\[
-\frac JD\int_\phi^{\phi+2\pi}e^{U(x)/D}dx=-(1-e^{-2\pi\Delta/D})\,e^{U(\phi)/D}P(\phi). \tag{13}
\]

Set \(x=\phi+y\). From \(\cos\phi-\cos(\phi+y)=2\sin(y/2)\sin(\phi+y/2)\),

\[
P(\phi)=\frac{J}{D(1-e^{-2\pi\Delta/D})}\int_0^{2\pi}dy\,
e^{-\Delta y/D}\,e^{(2K/D)\sin(y/2)\sin(\phi+y/2)} . \tag{14}
\]

Normalization requires the integral over \(\phi\) to be one. The angular integral is \(\int_0^{2\pi}e^{z\sin\phi}d\phi=2\pi I_0(z)\), with \(I_0\) the modified Bessel function. Therefore

\[
\boxed{\;\Omega=\frac{D(1-e^{-2\pi\Delta/D})}{\displaystyle\int_0^{2\pi}e^{-\Delta y/D}\,I_0\!\left(\frac{2K}{D}\sin\frac y2\right)dy}\;} \tag{15}
\]

No step used the sign of \(\Delta-K\). One expression covers both sides of the locking edge.

### One integral for locked and running states

\(I_0\) is even, so the Bessel factor in (15) has period \(2\pi\) in \(y\). Extending the integral to infinity adds copies weighted by \(e^{-2\pi n\Delta/D}\), whose sum is \(1/(1-e^{-2\pi\Delta/D})\). With \(y=Ds\),

\[
\frac1\Omega=\int_0^\infty e^{-\Delta s}\,I_0\!\left(\frac{2K}{D}\sin\frac{Ds}{2}\right)ds . \tag{16}
\]

Since \(I_0\ge1\), the right side exceeds \(1/\Delta\), hence \(\Omega<\Delta\). Since \(|\sin x|\le x\) for \(x\ge0\), the Bessel factor is at most \(I_0(Ks)\). For \(\Delta>K\), writing \(I_0\) as its angular average and using (2),

\[
\int_0^\infty e^{-\Delta s}I_0(Ks)\,ds=\frac1{2\pi}\int_0^{2\pi}\frac{d\phi}{\Delta-K\sin\phi}=\frac1{\sqrt{\Delta^2-K^2}} . \tag{17}
\]

Outside the locking range this gives

\[
\sqrt{\Delta^2-K^2}<\Omega<\Delta\qquad(D>0). \tag{18}
\]

In the one-phase model (8), noise moves the oscillator back towards its free frequency. As \(D\to0\) the integrand of (16) tends to \(e^{-\Delta s}I_0(Ks)\). For \(\Delta>K\) we recover the noise-free offset. For \(\Delta\le K\) the integral diverges, because \(I_0(Ks)\) grows as \(e^{Ks}/\sqrt{2\pi Ks}\), and \(\Omega\to0\). At any \(D>0\) the integral is finite, so the offset vanishes only at \(\Delta=0\).

### Closed form

Put \(a=\Delta/D\), \(b=K/D\) and \(z_n=\langle e^{-in\phi}\rangle\). Multiplying \(J'=0\) by \(e^{-in\phi}\) and integrating by parts gives \(-in\langle(\Delta-K\sin\phi)e^{-in\phi}\rangle-n^2Dz_n=0\). With \(\sin\phi=(e^{i\phi}-e^{-i\phi})/2i\), for \(n\ge1\),

\[
z_{n-1}-z_{n+1}=\frac{2(n+ia)}{b}\,z_n . \tag{19}
\]

This is the recurrence \(I_{\mu-1}-I_{\mu+1}=(2\mu/b)I_\mu\) at \(\mu=n+ia\). A second independent solution grows with \(n\), whereas \(|z_n|\le1\). With \(z_0=1\) we have \(z_n=I_{n+ia}(b)/I_{ia}(b)\). Since \(\langle\sin\phi\rangle=-\mathrm{Im}\,z_1\),

\[
\Omega/D=a+b\,\mathrm{Im}\,z_1 . \tag{20}
\]

The Bessel equation makes \(b(I_\mu I_{-\mu}'-I_\mu'I_{-\mu})\) constant. Its value at small \(b\), from \(I_\mu\simeq(b/2)^\mu/\Gamma(1+\mu)\), is \(-2\mu/[\Gamma(1+\mu)\Gamma(1-\mu)]=-(2/\pi)\sin\pi\mu\). Inserting \(I'_\mu=I_{\mu+1}+(\mu/b)I_\mu\), and the same with \(-\mu\),

\[
I_\mu I_{1-\mu}-I_{1+\mu}I_{-\mu}-\frac{2\mu}{b}I_\mu I_{-\mu}=-\frac{2\sin\pi\mu}{\pi b}. \tag{21}
\]

At \(\mu=ia\), reversing the sign of \(\mu\) means complex conjugation. The first two terms give \(-2i\,\mathrm{Im}(I_{1+ia}I_{ia}^*)\), and \(\sin(i\pi a)=i\sinh\pi a\). Multiplication by \(ib/2\) yields \(b\,\mathrm{Im}(I_{1+ia}I_{ia}^*)+a|I_{ia}|^2=\sinh(\pi a)/\pi\). Dividing by \(|I_{ia}|^2\) and comparing with (20),

\[
\Omega=\frac{D\,\sinh(\pi\Delta/D)}{\pi\,|I_{i\Delta/D}(K/D)|^2}. \tag{22}
\]

The moment \(z_1\) also shows what \(\Omega\) is not. When \(K>0\), \(z_1\ne0\), so \(c\) keeps a nonzero mean in the frame rotating at \(\omega_e\). The spectrum retains a sharp line at the injected frequency even while phase slips give \(\Omega\ne0\). The offset is what a cycle counter reads over a long time, not the position of that line.

## Four limits

**Centre of the range.** For \(\Delta\ll D\), (22) gives

\[
\Omega\simeq\Delta/I_0(K/D)^2 . \tag{23}
\]

**Weak noise inside.** Let \(R=\sqrt{K^2-\Delta^2}\gg D\), with the barrier below also large beside \(D\). Using \(I_0(z)\simeq e^z/\sqrt{2\pi z}\), the exponent in (15) is \(h(y)/D\) with \(h=-\Delta y+2K\sin(y/2)\). Its maximum lies at \(\cos(y_0/2)=\Delta/K\), where

\[
B=h(y_0)=2R-2\Delta\arccos(\Delta/K),\qquad h''(y_0)=-R/2 . \tag{24}
\]

At the maximum \(z=2R/D\). The integral becomes \(e^{B/D}\sqrt{D/4\pi R}\,\sqrt{4\pi D/R}=e^{B/D}D/R\), and

\[
\Omega\simeq R\,e^{-B/D}\,(1-e^{-2\pi\Delta/D}). \tag{25}
\]

\(B\) is the height from a minimum of \(U\) to the next maximum downhill. The second term in the bracket subtracts the hops over the uphill barrier \(B+2\pi\Delta\).

**The edge.** At \(\Delta=K\gg D\), small \(y\) dominates. Then \(-by+2b\sin(y/2)\simeq-by^3/24\), and the integral in (15) is

\[
\int_0^\infty\frac{e^{-by^3/24}}{\sqrt{2\pi by}}\,dy=\frac{\Gamma(1/6)}{3\sqrt{2\pi b}}\left(\frac{24}{b}\right)^{1/6}, \tag{26}
\]
\[
\Omega\simeq C\,K^{2/3}D^{1/3},\qquad C=\frac{3\sqrt{2\pi}}{24^{1/6}\,\Gamma(1/6)}=0.795 . \tag{27}
\]

The cube root makes the edge sensitive to weak noise.

**Weak injection.** For \(K^2\ll\Delta^2+D^2\), insert \(I_0(z)\simeq1+z^2/4\) in (16). The correction to the integrand is \((K^2/2D^2)(1-\cos Ds)e^{-\Delta s}\), so

\[
\frac1\Omega\simeq\frac1\Delta\left[1+\frac{K^2}{2(\Delta^2+D^2)}\right],\qquad
\Omega\simeq\Delta-\frac{K^2\Delta}{2(\Delta^2+D^2)} . \tag{28}
\]

Without noise the pulling far outside is \(K^2/2\Delta\). Phase diffusion reduces it by the factor \(\Delta^2/(\Delta^2+D^2)\).

## A nanopillar at room temperature

Take rough values in the regime of a CoFeB/MgO nanopillar: free frequency 8 GHz, temperature 300 K, a free layer 70 nm in diameter and 1.5 nm thick, \(M_s=1.2\times10^6\) A/m and Gilbert damping \(\alpha=0.01\). Let the positive damping be \(\alpha\omega_0(1+Qp)\) and the spin-torque gain \(\zeta\alpha\omega_0(1-p)\), with chosen \(Q=3\) and \(\zeta=2\). They balance at \(p_0=(\zeta-1)/(\zeta+Q)=0.2\). The slope of their difference is \(G=\alpha\omega_0(\zeta+Q)\), which gives \(\Gamma_p=0.503\) rad/ns. Shear is set to \(\nu=-2\), and \(F/(2\pi\sqrt{p_0})\) to 3 MHz. \(Q\), \(\nu\) and the damping scale \(\alpha\omega_0\) are phenomenological choices, not macrospin results. A circularly precessing macrospin has \(Q\approx N/\omega_0-1\) at small \(p\). If its spin-torque efficiency does not depend on angle, it has \(\nu\approx1/[\alpha(1-p_0)]=125\) and a stable cycle only for \(N>0\). An efficiency proportional to \(1/(1-\lambda\cos\theta)\) lifts this restriction: \(\lambda=0.3\) gives a stable cycle at \(N/\omega_0=-0.1\), with \(\nu\approx-20\). An in-plane film with the full demagnetizing field has a linear damping of about \(2.8\,\alpha\omega_0\) at 8 GHz.

The positive damping at \(p_0\) is 0.804 rad/ns, and \(dE/dp=3.95\times10^{-18}\) J makes \(k_BT/(dE/dp)=1.047\times10^{-3}\). From (10) and (9),

\[
D_f=0.804\times1.047\times10^{-3}=8.42\times10^{-4}\ \text{rad/ns},\qquad
D=\frac{5\times8.42\times10^{-4}}{2\times0.2}=0.0105\ \text{rad/ns}.
\]

The free linewidth is \(D/\pi=3.35\) MHz. The locking half-width is \(K/2\pi=3\sqrt5=6.71\) MHz, and \(K/D=4.0\). Equation (15) then gives, in MHz:

| \(\Delta/2\pi\) | noise-free offset | thermal offset |
|---|---|---|
| 1.00 | 0 | 0.012 |
| 4.00 | 0 | 0.62 |
| 6.71 | 0 | 3.35 |
| 8.00 | 4.36 | 5.05 |
| 15.00 | 13.42 | 13.45 |

At 4 MHz, well inside the noise-free range, there is a net slip every \(1/0.62=1.6\) µs. At the edge the offset happens to be half the detuning; by (27) this fraction varies roughly as \((D/K)^{1/3}\). At 15 MHz noise hardly matters, and the 0.03 MHz shown there is within the error of the reduction. In model (3) noise changes the offset by less than 0.01 MHz at \(\pm15\) MHz, and at \(+25\) and \(-25\) MHz it moves the oscillator slightly away from its free frequency, by 0.008 and 0.016 MHz.

The limits need care at \(K/D=4\). At 4 MHz (24) gives \(B/D\simeq2.0\), a low barrier, and (25) yields 0.74 MHz, 21% above (15). The edge law gives 3.36 MHz, close to the full result although \(K/D\) is not very large. At 1 MHz the centre slope 0.0078 predicts 0.008 MHz instead of 0.012 MHz, because \(\pi\Delta/D=1.9\) is not small.

The reduction to one phase was tested by simulating (3) with 1500 independent oscillators per detuning. At 3, 6 and 9 MHz the offsets were \(0.213\pm0.011\), \(2.400\pm0.026\) and \(6.343\pm0.024\) MHz, against 0.213, 2.463 and 6.356 MHz from (15). The errors are one standard error. At 3 MHz the error is 5% of the offset, and the close agreement there is accidental. The stationary Fokker–Planck equation of (3) in power and phase gives 0.195, 2.392 and 6.323 MHz, which is 9%, 3% and 0.5% below (15). At 4 MHz it gives 0.57 MHz where the table has 0.62 MHz. The largest difference from (15), 0.06 MHz in the simulation and 0.07 MHz in the stationary solution, lies within the scale \(K^2/(4\pi\Gamma_p)=0.28\) MHz of the terms dropped in the reduction. The drive-induced amplitude change alone does not explain it: that change adds \((K^2/4\Gamma_p)\sin2\psi\) to (8), moves the noise-free edges of (3) to \(+6.60\) and \(-6.83\) MHz, and would raise the offset at 6 MHz, whereas the simulated offset is lower. The reduction also drops amplitude-noise terms, of scale \(KD/(4\pi\Gamma_p)=0.07\) MHz. With \(\Gamma_p\) four times smaller at fixed \(\nu\), \(K\) and \(D\), the largest simulated difference rose to 0.21 MHz. The time step, set to \(0.1/\Gamma_p\), was then four times longer, but the stationary solution of (3), which has no time step, also lies 0.20 MHz below (15) at 6 MHz. Without injection the simulated phase diffusion was 1.07 times \(D\), about 1.9 standard errors high for this sample size.

Real nanopillars depart from the model in ways that matter more than these differences. Their precession is often elliptical, several modes may compete, and the frequency wanders slowly. A slow Gaussian wander of 1 MHz rms, an assumed value, raises the offset at 4 MHz from 0.62 to 0.78 MHz, because \(\Omega\) curves upward there. Heating by 30 K, with everything but \(D\) held fixed, raises it to 0.73 MHz. The linewidth found here is on the narrow side: widths of tens of MHz are also typical of such devices. At 30 MHz with the same \(K\), \(K/D\) would be 0.45 and the centre slope (23) about 0.9, so the injected signal would scarcely hold the mean frequency. If the 30 MHz came instead from larger shear at the same \(F\), \(D_f\) and \(p_0\) (\(|\nu|=6.6\)), \(K/2\pi\) would grow to 20 MHz and the slope would be 0.44. The azimuthal noise factor \(1/(1-p_0)^2=1.56\) would raise \(D\) by 11% and the offset at 4 MHz to 0.74 MHz. Smaller omissions are the change of noise strength over the rms power fluctuation (3.6%), the counter-rotating drive (in model (3) a shift far below the scale \(F^2/(4\pi p_0\omega_0)=0.0006\) MHz) and quantum corrections, governed by \(\hbar\omega_0/k_BT=0.0013\). The numerical output lists the remaining values.

## Values computed for the example and the checks

```
free frequency: 8.0 GHz; temperature: 300 K
free layer: diameter 70 nm, thickness 1.5 nm
magnetization: 1.20e+06 A/m; Gilbert damping: 0.01
supercriticality: 2.0; damping slope Q: 3.0
shear nu: -2.0; injection rate F/sqrt(p0)/2pi: 3.0 MHz
limit-cycle power p0: 0.200
positive damping at p0: 0.8042 rad/ns
amplitude rate Gamma_p: 0.5027 rad/ns
energy slope dE/dp: 3.9549e-18 J
thermal power kT/(dE/dp): 1.0473e-03
noise strength Df: 8.4229e-04 rad/ns
phase diffusion D: 0.01053 rad/ns
free linewidth FWHM D/pi: 3.351 MHz
locking rate K: 0.04215 rad/ns; half-width K/2pi: 6.708 MHz
K/D: 4.003; centre slope 1/I0(K/D)^2: 0.00778
detuning, noise-free offset, thermal offset (all MHz):
    1.000   0.0000   0.0119
    2.000   0.0000   0.0573
    4.000   0.0000   0.6154
    6.000   0.0000   2.4626
    6.708   0.0000   3.3517
    8.000   4.3589   5.0525
   10.000   7.4162   7.6211
   15.000  13.4164  13.4487
escape estimate at 4.0 MHz: 0.7448 MHz
edge constant C: 0.79544
edge-law offset: 3.3605 MHz
escape error, Delta=K/2, K/D=40 and 80: 0.0117, 0.0057
full simulation: detuning, offset, std error, formula (MHz):
  3.0 0.2129 0.0106 0.2133
  6.0 2.3999 0.0259 2.4626
  9.0 6.3431 0.0235 6.3563
no injection, detuning 5.0 MHz: 4.9929 +- 0.0178 MHz
simulated/predicted free phase diffusion: 1.068
largest deviation, example Gamma_p: 0.0627 MHz
largest deviation, Gamma_p/4: 0.2118 MHz
lag scale K^2/(2 Gamma_p)/2pi: 0.2812 MHz
K/(2 Gamma_p): 0.0419; D/(2 Gamma_p): 0.0105
rms power fluctuation / p0: 0.0915
noise-strength change over rms power: 3.62 %
offset at 4.0 MHz, 30 K hotter: 0.7307 MHz
same at 300 K, 1.0 MHz rms slow wander: 0.7834 MHz
counter-rotating shift scale: 0.000563 MHz
quantum ratio hbar omega/kT: 0.00128
```
